# How Gaussian Blur Makes a Fixed Threshold Underestimate Isolated Linewidths: verification in Python

```python
"""Width of a Gaussian-blurred rectangular line at a fixed 50 percent threshold.

Result under test: an isolated line of true width w and unit signal, blurred by
a normalized Gaussian of standard deviation sigma, has the signal
    erf(w / (sqrt(2) sigma)) / 2
at its true edges. A threshold at half the wide-pad contrast therefore reports
a width m < w, or no line at all if w < 2 sqrt(2) sigma erfinv(1/2).
Lengths are in nm; signals are fractions of the wide-pad contrast.
The reference side is direct numerical convolution of object and blur.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.special import erf, erfc, erfinv

NODES, WEIGHTS = np.polynomial.legendre.leggauss(48)
ROOT2 = np.sqrt(2.0)


def gaussian(sigma):
    return lambda u: np.exp(-u**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))


def convolve(x, pieces, kernel):
    """Integrate object(u) * kernel(x-u); pieces are (low, high, object)."""
    total = 0.0
    for low, high, height in pieces:
        u = 0.5 * (high + low) + 0.5 * (high - low) * NODES
        values = height(u) * kernel(x - u)
        total += 0.5 * (high - low) * np.dot(WEIGHTS, values)
    return total


def constant(value):
    return lambda u: value * np.ones_like(u)


def line(w):
    return [(-w / 2, w / 2, constant(1.0))]


def sloped_line(w, ramp):
    """Line whose edges are linear ramps centred on the true edges."""
    inner, outer = (w - ramp) / 2, (w + ramp) / 2

    def fall(u):
        return (outer - np.abs(u)) / ramp

    return [(-outer, -inner, fall), (-inner, inner, constant(1.0)),
            (inner, outer, fall)]


def bright_edge_line(w, extra, band):
    """Line with additional signal in a band just inside each edge."""
    return line(w) + [(-w / 2, -w / 2 + band, constant(extra)),
                      (w / 2 - band, w / 2, constant(extra))]


def threshold_width(pieces, kernel, x_max, level=0.5):
    half = brentq(lambda x: convolve(x, pieces, kernel) - level,
                  0.0, x_max, xtol=1e-13, rtol=1e-14)
    return 2 * half


def fixed_width(w, sigma, level=0.5):
    return threshold_width(line(w), gaussian(sigma), w / 2 + 8 * sigma, level)


def own_peak_width(w, sigma):
    half_peak = 0.5 * convolve(0.0, line(w), gaussian(sigma))
    return fixed_width(w, sigma, half_peak)


def profile_formula(x, w, sigma):
    scale = ROOT2 * sigma
    return 0.5 * (erf((x + w / 2) / scale) - erf((x - w / 2) / scale))


def edge_formula(w, sigma):
    return 0.5 * erf(w / (ROOT2 * sigma))


def tangent_estimate(w, sigma):
    return (np.sqrt(2 * np.pi) * sigma * erfc(w / (ROOT2 * sigma))
            / (1 - np.exp(-w**2 / (2 * sigma**2))))


def cutoff_formula(sigma):
    return 2 * ROOT2 * sigma * erfinv(0.5)


def corrected_width(measured, sigma):
    """True width recovered from the fixed-threshold width."""
    return brentq(lambda w: profile_formula(measured / 2, w, sigma) - 0.5,
                  measured, measured + 2 * sigma, xtol=1e-12)


# Edge value, whole profile and concavity against direct convolution.
for w, sigma in [(3.0, 5.0), (10.0, 5.0), (13.7, 4.1), (25.0, 5.0)]:
    kernel = gaussian(sigma)
    assert abs(convolve(w / 2, line(w), kernel) - edge_formula(w, sigma)) < 1e-11
    for x in (-1.3 * w, 0.0, 0.21 * w, 0.9 * w):
        direct = convolve(x, line(w), kernel)
        assert abs(direct - profile_formula(x, w, sigma)) < 1e-11
    inside = [convolve(x, line(w), kernel) for x in np.linspace(0, w / 2, 21)]
    assert np.all(np.diff(inside) < 0)
    assert np.all(np.diff(inside, 2) < 0)

# Signs of both biases, tangent bound, trend and inverse correction.
test_sigma = 5.0
previous_bias = np.inf
for ratio in (1.4, 1.5, 2.0, 3.0, 4.0):
    w = ratio * test_sigma
    measured = fixed_width(w, test_sigma)
    bias = w - measured
    assert 0 < bias < previous_bias
    assert bias > tangent_estimate(w, test_sigma)
    assert own_peak_width(w, test_sigma) > w
    assert abs(corrected_width(measured, test_sigma) - w) < 1e-8
    step = 1e-3
    slope = (fixed_width(w + step, test_sigma)
             - fixed_width(w - step, test_sigma)) / (2 * step)
    predicted = 1 / np.tanh(measured * w / (4 * test_sigma**2))
    assert abs(slope / predicted - 1) < 1e-4  # finite-difference error
    previous_bias = bias
wide = 4 * test_sigma
wide_ratio = (wide - fixed_width(wide, test_sigma)) / tangent_estimate(wide, test_sigma)
assert abs(wide_ratio - 1) < 1e-3

# Cutoff found from the numerically convolved peak.
cutoff = brentq(lambda w: convolve(0.0, line(w), gaussian(test_sigma)) - 0.5,
                0.1, 30.0, xtol=1e-12)
assert abs(cutoff - cutoff_formula(test_sigma)) < 1e-8
scan = np.linspace(-20, 20, 401)
assert max(convolve(x, line(0.99 * cutoff), gaussian(test_sigma)) for x in scan) < 0.5
assert fixed_width(1.01 * cutoff, test_sigma) > 0

# Very narrow lines show the blur's own full width at half maximum.
blur_fwhm = 2 * np.sqrt(2 * np.log(2)) * test_sigma
assert abs(own_peak_width(0.01 * test_sigma, test_sigma) / blur_fwhm - 1) < 1e-4

# Worked example: rough round parameters for a narrow EUV resist line.
w, sigma = 10.0, 5.0
kernel = gaussian(sigma)
x_max = w / 2 + 8 * sigma
edge = convolve(w / 2, line(w), kernel)
peak = convolve(0.0, line(w), kernel)
edge_slope = kernel(0.0) - kernel(w)
h = 1e-3
numeric_slope = (convolve(w / 2 - h, line(w), kernel)
                 - convolve(w / 2 + h, line(w), kernel)) / (2 * h)
assert abs(numeric_slope / edge_slope - 1) < 1e-6
measured = fixed_width(w, sigma)
own = own_peak_width(w, sigma)

print(f"true width w = {w:.1f} nm")
print(f"blur sigma = {sigma:.1f} nm")
print(f"blur full width at half maximum = {blur_fwhm:.2f} nm")
print(f"w/sigma = {w / sigma:.2f}")
print(f"erf(w/(sqrt(2) sigma)) = {2 * edge:.4f}")
print(f"signal at true edge = {edge:.4f}")
print(f"shortfall below one half = {0.5 - edge:.4f}")
print(f"peak signal = {peak:.4f}")
print(f"slope magnitude at edge = {edge_slope:.5f} per nm")
print(f"tangent estimate of underestimate = {tangent_estimate(w, sigma):.3f} nm")
print(f"fixed-threshold width = {measured:.3f} nm")
print(f"underestimate = {w - measured:.3f} nm")
print(f"relative underestimate = {100 * (w - measured) / w:.2f} percent")
print(f"own-half-peak width = {own:.3f} nm")
print(f"own-half-peak overestimate = {own - w:.3f} nm")
print(f"cutoff w_c/sigma = {cutoff / sigma:.4f}")
print(f"cutoff width w_c = {cutoff:.3f} nm")
print(f"dm/dw at example = {1 / np.tanh(measured * w / (4 * sigma**2)):.3f}")
print("table: w, fixed width, underestimate (nm); edge signal")
for width in (7.0, 8.0, 10.0, 12.0, 15.0, 20.0):
    m = fixed_width(width, sigma)
    print(f"  {width:4.1f}  {m:7.4f}  {width - m:6.4f}  {edge_formula(width, sigma):.5f}")

print(f"corrected width, right sigma = {corrected_width(measured, sigma):.3f} nm")
for factor in (0.9, 1.1):
    value = corrected_width(measured, factor * sigma)
    print(f"corrected width, sigma {factor * sigma:.1f} nm = {value:.3f} nm")

# Neglected effects, each added alone to the example.
# The pixel case covers averaging over a pixel, not sampling or interpolation.
# The roughness case averages the signal along the line before thresholding.
pitch = 2 * w
grating = [(k * pitch - w / 2, k * pitch + w / 2, constant(1.0))
           for k in range(-12, 13)]
grating_width = threshold_width(grating, kernel, pitch / 2)
assert abs(grating_width - w) < 1e-8
print(f"1:1 grating, pitch {pitch:.0f} nm: width = {grating_width:.3f} nm")

height, angle = 20.0, 86.0
ramp = height / np.tan(np.radians(angle))
sidewall_width = threshold_width(sloped_line(w, ramp), kernel, x_max)
pixel = 1.0
pixel_width = threshold_width(sloped_line(w, pixel), kernel, x_max)
roughness = 1.0
rough_width = fixed_width(w, np.hypot(sigma, roughness))
# Independent Gaussian edge shifts, averaged explicitly, must act as extra blur.
hermite_x, hermite_w = np.polynomial.hermite_e.hermegauss(20)
hermite_w = hermite_w / hermite_w.sum()
averaged = sum(wl * wr * convolve(measured / 2,
                                  [(-w / 2 + roughness * sl, w / 2 + roughness * sr,
                                    constant(1.0))], kernel)
               for sl, wl in zip(hermite_x, hermite_w)
               for sr, wr in zip(hermite_x, hermite_w))
assert abs(averaged - profile_formula(measured / 2, w, np.hypot(sigma, roughness))) < 1e-9

tail_part, tail_sigma = 0.05, 50.0
tail = gaussian(tail_sigma)
tail_width = threshold_width(
    line(w), lambda u: (1 - tail_part) * kernel(u) + tail_part * tail(u), x_max)
for changed in (sidewall_width, pixel_width, rough_width, tail_width):
    assert changed < measured

print(f"resist height = {height:.0f} nm, sidewall angle = {angle:.0f} degrees")
print(f"sidewall ramp = {ramp:.2f} nm: width = {sidewall_width:.3f} nm")
print(f"pixel {pixel:.1f} nm: width = {pixel_width:.3f} nm")
print(f"edge roughness {roughness:.1f} nm rms: width = {rough_width:.3f} nm")
print(f"tail {100 * tail_part:.0f} percent, sigma {tail_sigma:.0f} nm: "
      f"width = {tail_width:.3f} nm")

band = 2.0
added = (convolve(w / 2, bright_edge_line(w, 1.0, band), kernel) - edge)
cancelling = (0.5 - edge) / added
cancelled_width = threshold_width(bright_edge_line(w, cancelling, band), kernel, x_max)
assert abs(cancelled_width - w) < 1e-8
print(f"bright edge band = {band:.1f} nm")
for extra in (0.10, 0.30):
    bright_width = threshold_width(bright_edge_line(w, extra, band), kernel, x_max)
    assert bright_width > measured
    assert (bright_width > w) == (extra > cancelling)
    print(f"edge brightening {100 * extra:.0f} percent: width = {bright_width:.3f} nm")
print(f"brightening that cancels bias = {100 * cancelling:.1f} percent")

high_level_width = fixed_width(w, sigma, 0.51)
assert high_level_width < measured
print(f"threshold 0.51 instead of 0.50: width = {high_level_width:.3f} nm")
print("tests ok")
```

Output:

```
true width w = 10.0 nm
blur sigma = 5.0 nm
blur full width at half maximum = 11.77 nm
w/sigma = 2.00
erf(w/(sqrt(2) sigma)) = 0.9545
signal at true edge = 0.4772
shortfall below one half = 0.0228
peak signal = 0.6827
slope magnitude at edge = 0.06899 per nm
tangent estimate of underestimate = 0.660 nm
fixed-threshold width = 9.333 nm
underestimate = 0.667 nm
relative underestimate = 6.67 percent
own-half-peak width = 13.857 nm
own-half-peak overestimate = 3.857 nm
cutoff w_c/sigma = 1.3490
cutoff width w_c = 6.745 nm
dm/dw at example = 1.366
table: w, fixed width, underestimate (nm); edge signal
   7.0   2.7329  4.2671  0.41924
   8.0   5.9377  2.0623  0.44520
  10.0   9.3327  0.6673  0.47725
  12.0  11.7819  0.2181  0.49180
  15.0  14.9658  0.0342  0.49865
  20.0  19.9992  0.0008  0.49997
corrected width, right sigma = 10.000 nm
corrected width, sigma 4.5 nm = 9.719 nm
corrected width, sigma 5.5 nm = 10.349 nm
1:1 grating, pitch 20 nm: width = 10.000 nm
resist height = 20 nm, sidewall angle = 86 degrees
sidewall ramp = 1.40 nm: width = 9.319 nm
pixel 1.0 nm: width = 9.325 nm
edge roughness 1.0 nm rms: width = 9.243 nm
tail 5 percent, sigma 50 nm: width = 8.664 nm
bright edge band = 2.0 nm
edge brightening 10 percent: width = 9.887 nm
edge brightening 30 percent: width = 10.890 nm
brightening that cancels bias = 12.1 percent
threshold 0.51 instead of 0.50: width = 9.034 nm
tests ok
```
